# Hartree-Fock Forces over London Orbitals and Their Vanishing Sum: a program that tests the result

```python
"""Nuclear gradients over London orbitals in a uniform magnetic field.

Result under test: the analytic Hartree-Fock gradient, with derivatives of the
orbital phases, equals the slope of the energy and sums to zero over the nuclei,
although integrals over orbitals on different centres can change by phase
factors when the molecule is moved across the field.

Atomic units inside; all positions are measured from the gauge origin.
  B   magnetic field            A(r) = B x r / 2 = T r   vector potential
  pi  = p + A(r)                k = p - A(r)   magnetic translation generator
  London orbital: exp(-i A(R).r) times a normalized s Gaussian centred at R
  D   density matrix            W   energy-weighted density matrix
A model is (Z, a, at): nuclear charges, exponents, centre index of each orbital.
The switch london = 0 gives plain Gaussians without the phase factor.
"""
from math import factorial
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import erf
from pyscf import gto

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
TESLA = const.physical_constants["atomic unit of mag. flux density"][0]
FORCE = EV / ANG


def dot(x, y):
    """Bilinear product over the last axis (no complex conjugation)."""
    return np.sum(x * y, axis=-1)


def potential_matrix(B):
    return 0.5 * np.array([[0, -B[2], B[1]], [B[2], 0, -B[0]], [-B[1], B[0], 0]])


def boys(z):
    """Boys functions of order 0 and 1 for complex argument."""
    z = np.asarray(z, dtype=complex)
    small = np.abs(z) < 0.5
    zs, zl = np.where(small, z, 0), np.where(small, 1, z)
    root = np.sqrt(zl)
    f0 = 0.5 * np.sqrt(np.pi) * erf(root) / root
    f1 = (f0 - np.exp(-zl)) / (2 * zl)
    s0 = sum((-zs)**j / (factorial(j) * (2 * j + 1)) for j in range(16))
    s1 = sum((-zs)**j / (factorial(j) * (2 * j + 3)) for j in range(16))
    return np.where(small, s0, f0), np.where(small, s1, f1)


def integrals(model, X, B, london=1.0):
    """All integrals, from complex-centred Gaussian products."""
    Z, a, at = model
    T = potential_matrix(B)
    R = X[at]
    q = london * R @ T.T
    p = a[:, None] + a
    a1, a2 = a[:, None, None], a[None, :, None]
    P = (a1 * R[:, None] + a2 * R[None] + 0.5j * (q[:, None] - q[None])) / p[..., None]
    aR2 = a * dot(R, R)
    norm = (2 * a / np.pi)**0.75
    S = np.outer(norm, norm) * (np.pi / p)**1.5
    S = S * np.exp(p * dot(P, P) - aR2[:, None] - aR2)
    offset = R @ T.T - q
    x1, x2 = P - R[:, None], P - R[None]
    u = x1 @ T.T - 2j * a1 * x1 + offset[:, None]
    v = x2 @ T.T + 2j * a2 * x2 + offset[None]
    spread = (12 * np.outer(a, a) + B @ B / 2) / (2 * p)
    kin = 0.5 * S * (dot(u, v) + spread)
    PC = P[:, :, None] - X
    f0, f1 = boys(p[..., None] * dot(PC, PC))
    g = 2 * np.sqrt(p / np.pi)
    att = -S * g * (f0 @ Z)
    PQ = P[:, :, None, None] - P
    p4 = p[:, :, None, None]
    rho = p4 * p / (p4 + p)
    e0, e1 = boys(rho * dot(PQ, PQ))
    w = 2 * np.sqrt(rho / np.pi)
    SS = S[:, :, None, None] * S
    eri = SS * w * e0
    return SimpleNamespace(**locals())


def integral_derivatives(i, dX, phase=1.0):
    """Analytic derivatives along dX; phase = 0 freezes the orbital phases."""
    dR = dX[i.at]
    dq = i.london * phase * dR @ i.T.T
    dP = (i.a1 * dR[:, None] + i.a2 * dR[None]
          + 0.5j * (dq[:, None] - dq[None])) / i.p[..., None]
    aRdR = i.a * dot(i.R, dR)
    dS = i.S * (2 * i.p * dot(i.P, dP) - 2 * aRdR[:, None] - 2 * aRdR)
    doff = dR @ i.T.T - dq
    y1, y2 = dP - dR[:, None], dP - dR[None]
    du = y1 @ i.T.T - 2j * i.a1 * y1 + doff[:, None]
    dv = y2 @ i.T.T + 2j * i.a2 * y2 + doff[None]
    dkin = 0.5 * dS * (dot(i.u, i.v) + i.spread)
    dkin = dkin + 0.5 * i.S * (dot(du, i.v) + dot(i.u, dv))
    dz = 2 * i.p[..., None] * dot(i.PC, dP[:, :, None] - dX)
    datt = -i.g * ((dS[..., None] * i.f0 - i.S[..., None] * i.f1 * dz) @ i.Z)
    dz4 = 2 * i.rho * dot(i.PQ, dP[:, :, None, None] - dP)
    dSS = dS[:, :, None, None] * i.S + i.S[:, :, None, None] * dS
    deri = i.w * (dSS * i.e0 - i.SS * i.e1 * dz4)
    return dS, dkin + datt, deri


def scf(model, X, B, london=1.0):
    """Closed-shell Hartree-Fock for two electrons."""
    i = integrals(model, X, B, london)
    h, Z = i.kin + i.att, model[0]
    F, D = h, np.zeros_like(h)
    for cycle in range(600):
        eps, C = eigh(F, i.S)
        new = 2 * np.outer(C[:, 0], C[:, 0].conj())
        change = np.max(np.abs(new - D))
        D = new
        J = np.einsum("mnls,sl->mn", i.eri, D)
        K = np.einsum("msln,sl->mn", i.eri, D)
        F = h + J - 0.5 * K
        if change < 1e-11:
            break
    assert change < 1e-10, "self-consistent field not converged"
    nuc = sum(Z[m] * Z[n] / np.linalg.norm(X[m] - X[n])
              for m in range(len(Z)) for n in range(m))
    E = 0.5 * np.trace(D @ (h + F)).real + nuc
    return SimpleNamespace(E=E, D=D, W=eps[0] * D, i=i, X=X, Z=Z)


def gradient_parts(s, phase=1.0):
    """Array [part, nucleus, axis]; parts: one-el., two-el., Pulay, nuclear."""
    D = s.D
    gamma = (0.5 * np.einsum("nm,sl->mnls", D, D)
             - 0.25 * np.einsum("sm,nl->mnls", D, D))
    out = np.zeros((4,) + s.X.shape)
    for K in range(len(s.Z)):
        for axis in range(3):
            dX = np.zeros_like(s.X)
            dX[K, axis] = 1
            dS, dh, deri = integral_derivatives(s.i, dX, phase)
            out[0, K, axis] = np.trace(D @ dh).real
            out[1, K, axis] = np.sum(gamma * deri).real
            out[2, K, axis] = -np.trace(s.W @ dS).real
        for L in range(len(s.Z)):
            if L != K:
                r = s.X[K] - s.X[L]
                out[3, K] -= s.Z[K] * s.Z[L] * r / np.linalg.norm(r)**3
    return out


def slope(f, step=0.01):
    """Fourth-order central derivative of f at zero."""
    return (8 * (f(step) - f(-step)) - f(2 * step) + f(-2 * step)) / (12 * step)


def numerical_gradient(model, X, B):
    out = np.zeros_like(X)
    for index in np.ndindex(X.shape):
        unit = np.zeros_like(X)
        unit[index] = 1
        out[index] = slope(lambda t: scf(model, X + t * unit, B).E)
    return out


def orbital(r, a, R, T, london=1.0):
    x = r - R
    return (2 * a / np.pi)**0.75 * np.exp(-1j * london * (r @ (T @ R)) - a * dot(x, x))


def momentum(f, r):
    """-i times the numerical gradient of f at the points r."""
    return np.stack([-1j * slope(lambda t: f(r + t * e)) for e in np.eye(3)], axis=-1)


# ---- integrals against quadrature of their definitions ----
Bq = np.array([0.1, -0.2, 0.35])
Tq = potential_matrix(Bq)
Xq = np.array([[0.3, -0.4, 0.2], [-0.5, 0.6, 0.4]])
mq = (np.array([1.0, 1.0]), np.array([0.5, 0.8]), np.array([0, 1]))
line = np.arange(-7, 7.01, 0.3)
grid = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1).reshape(-1, 3)
vol = 0.3**3
xr, wr = np.polynomial.legendre.leggauss(50)
rad, wr = 4.5 * (xr + 1), 4.5 * wr
ct, wt = np.polynomial.legendre.leggauss(24)
phi = np.arange(32) * 2 * np.pi / 32
rr, cc, ff = np.meshgrid(rad, ct, phi, indexing="ij")
st = np.sqrt(1 - cc**2)
ball = np.stack([rr * st * np.cos(ff), rr * st * np.sin(ff), rr * cc], -1)
wball = wr[:, None, None] * wt[None, :, None] * (2 * np.pi / 32) * rr
quad_error = 0.0
for lon in (1.0, 0.0):
    iq = integrals(mq, Xq, Bq, lon)
    f = [lambda r, n=n: orbital(r, mq[1][n], Xq[n], Tq, lon) for n in (0, 1)]
    f_val = [fn(grid) for fn in f]
    pi_f = [momentum(f[n], grid) + (grid @ Tq.T) * f_val[n][:, None] for n in (0, 1)]
    pair = f_val[0].conj() * f_val[1]
    s_num = np.sum(pair) * vol
    t_num = 0.5 * np.sum(pi_f[0].conj() * pi_f[1]) * vol
    v_num = -sum(np.sum(wball * f[0](ball + C).conj() * f[1](ball + C)) for C in Xq)
    dist = iq.P[0, 1] - grid
    pot = iq.S[0, 1] * iq.g[0, 1] * boys(iq.p[0, 1] * dot(dist, dist))[0]
    r_num = np.sum(pair * pot) * vol
    errors = [abs(s_num - iq.S[0, 1]), abs(t_num - iq.kin[0, 1]),
              abs(v_num - iq.att[0, 1]), abs(r_num - iq.eri[0, 1, 0, 1])]
    quad_error = max(quad_error, max(errors))
assert quad_error < 1e-6

# ---- orbital derivative equals -i (k + A(R)) acting on the orbital ----
points = np.random.default_rng(1).normal(size=(40, 3))
R0, a0 = Xq[1], 0.8
value = orbital(points, a0, R0, Tq)
moved = np.stack([slope(lambda t: orbital(points, a0, R0 + t * e, Tq))
                  for e in np.eye(3)], -1)
k_orb = momentum(lambda r: orbital(r, a0, R0, Tq), points)
k_orb = k_orb - (points @ Tq.T) * value[:, None]
orb_error = np.max(np.abs(moved + 1j * (k_orb + (Tq @ R0) * value[:, None])))
assert orb_error < 1e-6

# ---- hydrogen molecule ----
omega_ev, bond_ang, tilt_deg = 10.0, 0.75, 45.0
exps_ang = np.array([0.5, 2.0, 8.0, 40.0])
B = np.array([0, 0, omega_ev / EV])
L, tilt = bond_ang / ANG, np.radians(tilt_deg)
shift_ang = np.array([0.0, 1.0, 0.0])
shift = shift_ang / ANG
h2 = (np.ones(2), np.tile(exps_ang * ANG**2, 2), np.repeat([0, 1], 4))


def molecule(angle, centre):
    half = 0.5 * L * np.array([np.sin(angle), 0, np.cos(angle)])
    return np.array([centre - half, centre + half])


X0, X1 = molecule(tilt, np.zeros(3)), molecule(tilt, shift)

# zero-field integrals against an independent integral library
mol = gto.M(atom=[["H", tuple(x)] for x in X1], unit="Bohr", verbose=0,
            basis={"H": [[0, [float(e), 1.0]] for e in exps_ang * ANG**2]})
lib_model = (np.ones(2), np.array([mol.bas_exp(n)[0] for n in range(mol.nbas)]),
             np.array([mol.bas_atom(n) for n in range(mol.nbas)]))
i0 = integrals(lib_model, X1, np.zeros(3))
lib_error = max(np.max(np.abs(mine - mol.intor(name))) for mine, name in (
    (i0.S, "int1e_ovlp"), (i0.kin, "int1e_kin"),
    (i0.att, "int1e_nuc"), (i0.eri, "int2e")))
assert lib_error < 1e-8

s0, s1 = scf(h2, X0, B), scf(h2, X1, B)
assert abs(s0.E - s1.E) < 1e-9
grad = gradient_parts(s1).sum(axis=0)
h2_error = np.max(np.abs(grad - numerical_gradient(h2, X1, B)))
assert h2_error < 1e-7
assert np.max(np.abs(grad.sum(axis=0))) < 1e-8
frozen = gradient_parts(s1, phase=0.0).sum(axis=0)
assert np.max(np.abs(frozen - grad)) > 1e-4
assert np.max(np.abs(frozen.sum(axis=0))) < 1e-8

axis_dir = np.array([np.sin(tilt), 0, np.cos(tilt)])
turn_dir = np.array([np.cos(tilt), 0, -np.sin(tilt)])
stretch = -0.5 * (grad[1] - grad[0]) @ axis_dir
torque = -0.5 * L * (grad[1] - grad[0]) @ turn_dir
torque_num = -slope(lambda t: scf(h2, molecule(tilt + t, shift), B).E)
assert abs(torque - torque_num) < 1e-7
free = scf(h2, X1, np.zeros(3))
grad_free = gradient_parts(free).sum(axis=0)
stretch_free = -0.5 * (grad_free[1] - grad_free[0]) @ axis_dir
E_par = scf(h2, molecule(0.0, shift), B).E
E_perp = scf(h2, molecule(np.pi / 2, shift), B).E

# plain Gaussians lose translation invariance
plain0, plain1 = scf(h2, X0, B, 0.0), scf(h2, X1, B, 0.0)
plain_net = gradient_parts(plain1).sum(axis=(0, 1))
plain_num = np.array([slope(lambda t: scf(h2, X1 + t * e, B, 0.0).E)
                      for e in np.eye(3)])
assert np.max(np.abs(plain_net - plain_num)) < 1e-7
assert np.max(np.abs(plain_net)) > 1e-3

# ---- three unequal model charges, two electrons, no symmetry ----
charges = np.array([1.0, 0.8, 0.6])
places_ang = np.array([[0, 0, 0], [0.8, 0.1, 0.0], [0.2, 0.7, 0.3]])
tri = (charges, np.tile(exps_ang[:3] * ANG**2, 3), np.repeat([0, 1, 2], 3))
Xt = places_ang / ANG
st3 = scf(tri, Xt, B)
parts = gradient_parts(st3)
tri_grad = parts.sum(axis=0)
tri_error = np.max(np.abs(tri_grad - numerical_gradient(tri, Xt, B)))
assert tri_error < 1e-7
net = parts.sum(axis=1)
assert np.max(np.abs(net.sum(axis=0))) < 1e-8
assert np.max(np.abs(net[2])) > 1e-6

# covariance of integrals: finite and infinitesimal translations
it, move = st3.i, np.array([0.7, -0.4, 0.9])
im = integrals(tri, Xt + move, B)
Avec = it.R @ it.T.T
theta = np.exp(1j * Avec @ move)
ph = np.outer(theta, theta.conj())
assert np.allclose(im.S, ph * it.S, atol=1e-10)
assert np.allclose(im.kin + im.att, ph * (it.kin + it.att), atol=1e-10)
assert np.allclose(im.eri, ph[:, :, None, None] * ph * it.eri, atol=1e-10)
for ax in range(3):
    dX = np.zeros_like(Xt)
    dX[:, ax] = 1
    dS, dh, deri = integral_derivatives(it, dX)
    dA = Avec[:, None, ax] - Avec[None, :, ax]
    assert np.allclose(dS, 1j * dA * it.S, atol=1e-10)
    assert np.allclose(dh, 1j * dA * (it.kin + it.att), atol=1e-10)
    assert np.allclose(deri, 1j * (dA[:, :, None, None] + dA) * it.eri, atol=1e-10)

# frozen phases leave a net gradient set by the residual kinetic momentum
Pi = np.einsum("nm,mnx,mn->x", st3.D, it.v, it.S).real
frozen_net = gradient_parts(st3, phase=0.0).sum(axis=(0, 1))
assert np.max(np.abs(frozen_net - 0.5 * np.cross(Pi, B))) < 1e-8
assert np.max(np.abs(frozen_net)) > 1e-6


def vec(x, scale=1.0):
    return " ".join(f"{c:+.5f}" for c in np.asarray(x) * scale + 0.0)


print(f"cyclotron energy: {omega_ev:.1f} eV")
print(f"field along z: {B[2] * TESLA:.4e} T")
print(f"magnetic length: {ANG / np.sqrt(B[2]):.4f} angstrom")
print("s exponents:", exps_ang, "angstrom^-2")
print(f"largest quadrature error of integrals: {quad_error:.1e} a.u.")
print(f"largest error of orbital derivative law: {orb_error:.1e} a.u.")
print(f"largest zero-field library difference: {lib_error:.1e} a.u.")
print(f"H2 bond length: {bond_ang:.2f} angstrom, tilt {tilt_deg:.0f} deg in xz plane")
print("H2 centre after shift:", vec(shift_ang), "angstrom")
print(f"H2 energy, centre at gauge origin: {s0.E * EV:.6f} eV")
print(f"H2 energy, shifted: {s1.E * EV:.6f} eV")
print(f"H2 energy without field: {free.E * EV:.6f} eV")
Sa, Sb = s0.i.S[0, 4], s1.i.S[0, 4]
print(f"overlap of widest orbitals, at origin: {Sa.real:.5f} {Sa.imag:+.5f}i")
print(f"same overlap, shifted: {Sb.real:.5f} {Sb.imag:+.5f}i")
print(f"its modulus: {abs(Sb):.5f}, phase change {np.angle(Sb / Sa):+.5f} rad")
print("H2 force on atom 1:", vec(-grad[0], FORCE), "eV/angstrom")
print("H2 force on atom 2:", vec(-grad[1], FORCE), "eV/angstrom")
print(f"H2 largest net force: {np.max(np.abs(grad.sum(0))) * FORCE:.1e} eV/angstrom")
print(f"H2 gradient minus finite difference: {h2_error * FORCE:.1e} eV/angstrom")
print("atom 1, phases frozen:", vec(-frozen[0], FORCE), "eV/angstrom")
print("atom 2, phases frozen:", vec(-frozen[1], FORCE), "eV/angstrom")
print(f"stretching force in field: {stretch * FORCE:+.5f} eV/angstrom")
print(f"stretching force without field: {stretch_free * FORCE:+.5f} eV/angstrom")
print(f"torque -dE/d(tilt): {torque * EV:+.5f} eV/rad")
print(f"H2 energy parallel to B: {E_par * EV:.6f} eV")
print(f"H2 energy perpendicular to B: {E_perp * EV:.6f} eV")
print(f"plain Gaussians, at origin: {plain0.E * EV:.6f} eV")
print(f"plain Gaussians, shifted: {plain1.E * EV:.6f} eV")
print("plain Gaussians, net force:", vec(-plain_net, FORCE), "eV/angstrom")
print("three-centre charges:", charges, "e; s exponents:", exps_ang[:3], "angstrom^-2")
for n in range(3):
    print(f"centre {n + 1} position:", vec(places_ang[n]), "angstrom")
print(f"three-centre energy: {st3.E * EV:.6f} eV")
for n in range(3):
    print(f"force on centre {n + 1}:", vec(-tri_grad[n], FORCE), "eV/angstrom")
for n, name in enumerate(("one-electron", "two-electron", "Pulay", "nuclear")):
    print(f"net {name} force:", vec(-net[n], FORCE), "eV/angstrom")
print(f"largest total net force: {np.max(np.abs(net.sum(0))) * FORCE:.1e} eV/angstrom")
print(f"gradient minus finite difference: {tri_error * FORCE:.1e} eV/angstrom")
print("residual kinetic momentum:", vec(Pi), "hbar/bohr")
print("net force, phases frozen:", vec(-frozen_net, FORCE), "eV/angstrom")
print("OK")
```

Printed output:

```
cyclotron energy: 10.0 eV
field along z: 8.6380e+04 T
magnetic length: 0.8729 angstrom
s exponents: [ 0.5  2.   8.  40. ] angstrom^-2
largest quadrature error of integrals: 2.8e-10 a.u.
largest error of orbital derivative law: 6.4e-10 a.u.
largest zero-field library difference: 8.3e-14 a.u.
H2 bond length: 0.75 angstrom, tilt 45 deg in xz plane
H2 centre after shift: +0.00000 +1.00000 +0.00000 angstrom
H2 energy, centre at gauge origin: -29.174260 eV
H2 energy, shifted: -29.174260 eV
H2 energy without field: -30.653898 eV
overlap of widest orbitals, at origin: 0.84291 +0.00000i
same overlap, shifted: 0.79238 -0.28744i
its modulus: 0.84291, phase change -0.34799 rad
H2 force on atom 1: +1.47584 +0.00000 +1.02509 eV/angstrom
H2 force on atom 2: -1.47584 +0.00000 -1.02509 eV/angstrom
H2 largest net force: 8.3e-15 eV/angstrom
H2 gradient minus finite difference: 6.7e-08 eV/angstrom
atom 1, phases frozen: +1.43890 +0.00000 +1.02509 eV/angstrom
atom 2, phases frozen: -1.43890 +0.00000 -1.02509 eV/angstrom
stretching force in field: -1.76842 eV/angstrom
stretching force without field: -0.57265 eV/angstrom
torque -dE/d(tilt): -0.23905 eV/rad
H2 energy parallel to B: -29.294753 eV
H2 energy perpendicular to B: -29.055709 eV
plain Gaussians, at origin: -29.136808 eV
plain Gaussians, shifted: -27.225686 eV
plain Gaussians, net force: -0.00000 -3.92747 +0.00000 eV/angstrom
three-centre charges: [1.  0.8 0.6] e; s exponents: [0.5 2.  8. ] angstrom^-2
centre 1 position: +0.00000 +0.00000 +0.00000 angstrom
centre 2 position: +0.80000 +0.10000 +0.00000 angstrom
centre 3 position: +0.20000 +0.70000 +0.30000 angstrom
three-centre energy: -25.957894 eV
force on centre 1: +0.75660 -0.73793 -0.49781 eV/angstrom
force on centre 2: -0.98853 -0.14015 -0.08591 eV/angstrom
force on centre 3: +0.23193 +0.87808 +0.58372 eV/angstrom
net one-electron force: +0.43023 +0.16972 +0.00000 eV/angstrom
net two-electron force: -0.19453 -0.08276 +0.00000 eV/angstrom
net Pulay force: -0.23570 -0.08696 -0.00000 eV/angstrom
net nuclear force: +0.00000 +0.00000 +0.00000 eV/angstrom
largest total net force: 3.8e-11 eV/angstrom
gradient minus finite difference: 1.4e-07 eV/angstrom
residual kinetic momentum: +0.00056 -0.00572 -0.00391 hbar/bohr
net force, phases frozen: +0.05404 +0.00526 +0.00000 eV/angstrom
OK
```
